# Padé bounds on imaginary-frequency polarizability from static linear solves, part 2

Hartree atomic units are used; the electron has charge $-1$. For a closed-shell system of $N_e$ electrons with a gap, in adiabatic Kohn–Sham response to a field along $x$, let $d_{ia}=\langle i|x|a\rangle$ ($i$ occupied, $a$ empty), $D_{ia,ia}=\varepsilon_a-\varepsilon_i$ (diagonal), $K$ the Hartree-exchange-correlation kernel matrix, $W=D+4K$, $A=D+2K$, $B=2K$. The response amplitudes $X,Y$ obey

$$(D-\omega)X+2K(X+Y)=-d,\qquad (D+\omega)Y+2K(X+Y)=-d.\tag{2}$$

$$\alpha(\omega)=4\,d^{T}\left[W-\omega^2D^{-1}\right]^{-1}d.\tag{4}$$

For positive definite $W$, (c) gives $\alpha(\omega)=\sum_nf_n/(\omega_n^2-\omega^2)$ with $f_n=4(d^TD^{1/2}F_n)^2\ge0$, where $D^{1/2}WD^{1/2}F_n=\omega_n^2F_n$. Bright lines have $f_n\ne0$. Set $t_n=\omega_n^{-2}$, $z=u^2$, $\mu_k=S(-2k)=\sum_nf_nt_n^k$. Then $\mu_0=4d^TDd$, which equals $N_e$ in a complete basis. The recursion

$$Wp_0=d,\qquad Dm_k=p_k,\qquad Wp_{k+1}=m_k,\qquad \mu_{k+1}=4\,d\cdot p_k\tag{5}$$

$$4\,p_j\cdot m_k=\mu_{j+k+2}\tag{6}$$

gives $\mu_1,\dots,\mu_{2N}$ from $N$ coupled solves (those with $W$).

Parts (e) and (f) take masses $a_n>0$ at $t_n\ge0$, at least $N$ distinct points being positive, with $\sigma_k=\sum_na_nt_n^k$ and $F(z)=\sum_na_n/(1+zt_n)$. The $N$-point rule has weights $w_i>0$ and nodes $0<\tau_i\le t_{\max}$, and reproduces $\sigma_0,\dots,\sigma_{2N-1}$. The nodes solve $H_1y=\tau H_0y$ with Hankel matrices $(H_0)_{jk}=\sigma_{j+k}$, $(H_1)_{jk}=\sigma_{j+k+1}$. They are the zeros of $\pi$, the monic polynomial of degree $N$ orthogonal to all lower degrees under the masses. $G_N(z)=\sum_iw_i/(1+z\tau_i)$ is the $[N-1/N]$ Padé approximant of $F$. An $[L/M]$ approximant has degrees at most $L$ and $M$, matches the series through $z^{L+M}$, and is unique. For $z>0$,

$$F(z)-G_N(z)=\frac{z^{2N}}{\prod_i(1+z\tau_i)^2}\sum_n\frac{a_n\,\pi(t_n)^2}{1+zt_n}\ \ge0.\tag{8}$$

**Problem (g).** Apply (f) to $F_m(z)=\sum_nf_nt_n^m/(1+zt_n)$, $m=0,1,2$, to obtain one lower and two upper bounds on $\alpha(iu)$. Identify them as Padé approximants, find their behaviour at large $u$, and order them. Decide what happens at real frequency and for off-diagonal components.

**Solution.** $F_m$ has masses $f_nt_n^m$ (lines with $f_n=0$ are dropped) and moments $\sigma_k=\mu_{m+k}$, and $\alpha(iu)=F_1$. Multiplying $1/(1+zt)=1-zt/(1+zt)$ by $f_nt_n^m$ and summing links neighbours:

$$F_m=\mu_m-zF_{m+1}.\tag{9}$$

Let $G^{(m)}_N\le F_m$ be the approximant of (e), built from $\mu_m,\dots,\mu_{m+2N-1}$, with nodes and weights $\tau_i^{(m)},w_i^{(m)}$.

For $m=1$ the result is direct:

$$L_N\equiv G^{(1)}_N=[N-1/N]_\alpha\le\alpha(iu),\qquad\text{using }\mu_1,\dots,\mu_{2N}.$$

For $m=2$, (9) gives $\alpha=\mu_1-zF_2$. A lower bound on $F_2$ enters with the negative factor $-z$:

$$U_N\equiv\mu_1-zG^{(2)}_N\ge\alpha(iu),\qquad\text{using }\mu_1,\dots,\mu_{2N+1}.$$

$U_N$ has numerator and denominator of degree $N$, and $U_N-\alpha=z(F_2-G_N^{(2)})=O(z^{2N+1})$, so by uniqueness $U_N=[N/N]_\alpha$.

For $m=0$, (9) gives $\alpha=(\mu_0-F_0)/z$. With $\mu_0=\sum_iw_i^{(0)}$,

$$V_N\equiv\frac{\mu_0-G^{(0)}_N}{z}=\sum_i\frac{w^{(0)}_i\tau^{(0)}_i}{1+z\tau^{(0)}_i}\ge\alpha(iu),\qquad\text{using }\mu_0,\dots,\mu_{2N-1}.$$

$V_N$ has degrees $N-1$ and $N$ like $L_N$, but it matches only $2N-1$ Taylor coefficients and spends its last parameter on the tail. It is a two-point Padé approximant, fitted at $z=0$ and $z=\infty$.

Both $L_N$ and $V_N$ have the form of a polarizability, $\sum_ig_i/(\tilde\omega_i^2+u^2)$, with effective poles $\tilde\omega_i=\tau_i^{-1/2}$ and strengths $g_i=w^{(1)}_i/\tau^{(1)}_i$ for $L_N$ and $g_i=w_i^{(0)}$ for $V_N$. Since $\tau_i\le t_{\max}$, every effective pole lies at or above the lowest bright excitation energy.

At large $u$, $z\alpha\to\sum_nf_n=\mu_0$. For $V_N$ the limit of $zV_N$ is $\sum_ig_i=\mu_0$, which is exact. For $L_N$ it is $\sum_ig_i$, which cannot exceed $\mu_0$ because $L_N\le\alpha$. For $U_N$ the function itself tends to the constant $\mu_1-\sum_iw_i^{(2)}/\tau_i^{(2)}$, which by (8) equals the limit of $z(F_2-G_N^{(2)})$, namely $\sum_nf_nt_n\pi(t_n)^2/\prod_i(\tau_i^{(2)})^2$, and is positive whenever there are more than $N$ distinct bright lines. The diagonal approximant does not decay and cannot be used in an integral over all $u$.

The value used for $\mu_0$ matters. Add a mass $\delta\ge0$ at $t=0$ to the masses $f_n$. This changes $\mu_0$ to $\mu_0'=\mu_0+\delta$ and $F_0$ to $F_0+\delta$, and leaves $\mu_k$ for $k\ge1$ and $(\mu_0'-F_0')/z=\alpha$ unchanged. Parts (e) and (f) allow a point at $t=0$, so $V_N$ built with any $\mu_0'\ge\mu_0$ is still an upper bound. With $\mu_0'<\mu_0$ it must fail at large $u$, where $zV_N\to\mu_0'$ and $z\alpha\to\mu_0$. Putting $N_e$ in place of $4d^TDd$ is therefore safe only if $N_e$ is the larger of the two.

For the ordering, assume enough bright lines that all rules exist. The $(N+1)$-point rule for $F_m$ is itself a set of $N+1$ positive masses at positive points. Its first $2N$ moments equal those of $F_m$, so its $N$-point rule is the same $G_N^{(m)}$, and its own function $F$ is $G_{N+1}^{(m)}$. Inequality (8) applied to it gives $G^{(m)}_N\le G^{(m)}_{N+1}$. With the signs in the definitions,

$$L_N\le L_{N+1},\qquad U_{N+1}\le U_N,\qquad V_{N+1}\le V_N .$$

Next regard $(\tau_i^{(0)},w_i^{(0)})$ of order $N+1$ as a fictitious spectrum of $t_n$ and $f_n$. Its polarizability is $V_{N+1}$ and it reproduces $\mu_0,\dots,\mu_{2N+1}$. Its $U_N$ depends only on $\mu_1,\dots,\mu_{2N+1}$ and is the true $U_N$. The upper bound proved above, applied to this spectrum, gives

$$V_{N+1}\le U_N .$$

This settles the comparison of cost among these three approximants. $N$ coupled solves give both $L_N$ and $V_N$. $U_N$ needs $N+1$ solves, and with those $V_{N+1}$ is available and is at least as tight. When $\mu_0$ is known, the pair $(L_N,V_N)$ is therefore the best choice among the three. It is not the tightest bracket that $N$ solves allow. The moment $\mu_{-1}=\sum_nf_n\omega_n^2=4\,d^TDWDd$ costs one application of $W$ and no solve. The $(N+1)$-point rule for the masses $f_n/t_n$, built from $\mu_{-1},\dots,\mu_{2N}$, gives by two uses of (9), which also holds for $m=-1$, the lower bound $\sum_iw_i\tau_i^2/(1+z\tau_i)$. This is at least $L_N$, because the rule is a positive spectrum with the same $\mu_1,\dots,\mu_{2N}$. For the isotropic mean, the average of the bounds built separately for each direction is likewise a positive spectrum with the averaged moments, so it is at least as tight as the bounds built from the averaged moments.

At real frequency below the lowest bright line, $z=-\omega^2$ with $\omega^2t_{\max}<1$. Then $1+zt_n>0$, and $-1/z>t_{\max}$ is not a node, so (8) still holds and $G_N^{(m)}\le F_m$. But $z$ is now negative, so $\alpha-U_N=-z(F_2-G_N^{(2)})\ge0$ and $\alpha-V_N=-(F_0-G_N^{(0)})/z\ge0$. All three approximants are lower bounds there. The two-sided bracket of the imaginary axis does not carry over to the real axis.

For an off-diagonal component the residues are $4(d_x^TD^{1/2}F_n)(d_y^TD^{1/2}F_n)$, of either sign, and the Hankel matrices need not be definite. The remedy is to use the directions $(\hat x\pm\hat y)/\sqrt2$, for which $\alpha_\pm=\frac12(\alpha_{xx}+\alpha_{yy})\pm\alpha_{xy}$. Then $\alpha_{xy}=\frac12(\alpha_+-\alpha_-)$ lies between $\frac12(L_+-V_-)$ and $\frac12(V_+-L_-)$.

All these inequalities concern the $\alpha$ of equation (4), that is of the chosen functional and basis. They control the truncation in $N$ and say nothing about the distance to the exact polarizability.

## (h) A bracket on the dispersion coefficient

**Problem.** Show that the orientation-averaged dispersion coefficient of two identical molecules is $C_6=\frac3\pi\int_0^\infty\bar\alpha(iu)^2du$, with $\bar\alpha$ the isotropic mean, and bracket it.

**Solution.** At large separation $R$ along $z$ the interaction is $R^{-3}\sum_{kl}T_{kl}\,\hat d^A_k\hat d^B_l$ with $T=\mathrm{diag}(1,1,-2)$. For polar molecules the second-order energy also contains induction terms, in which only one molecule is excited. They are not part of the dispersion coefficient. The dispersion energy, with both molecules excited, is $E=-R^{-6}\sum_{nm}|\sum_{kl}T_{kl}d^A_{n,k}d^B_{m,l}|^2/(\omega_n+\omega_m)$, where $\mathbf d_n$ is the real transition dipole to state $n$. Averaging each molecule over orientations replaces $d_{n,k}d_{n,k'}$ by $\delta_{kk'}|\mathbf d_n|^2/3$, and $\sum_{kl}T_{kl}^2=1+1+4=6$. The mean oscillator strength is $\bar f_n=\frac23\omega_n|\mathbf d_n|^2$, so $|\mathbf d_n|^2/3=\bar f_n/(2\omega_n)$. With $E=-C_6/R^6$,

$$C_6=\frac32\sum_{nm}\frac{\bar f_n\bar f_m}{\omega_n\omega_m(\omega_n+\omega_m)}.\tag{10}$$

In density-functional response the poles and residues of $\bar\alpha$ take the place of $\omega_n$ and $\bar f_n$. For $a\neq b$, partial fractions and $\int_0^\infty du/(a^2+u^2)=\pi/2a$ give

$$\int_0^\infty\frac{du}{(a^2+u^2)(b^2+u^2)}=\frac{1}{b^2-a^2}\left(\frac\pi{2a}-\frac\pi{2b}\right)=\frac{\pi}{2ab(a+b)},$$

and the result holds at $a=b$ by continuity. Hence $\frac3\pi\int_0^\infty\bar\alpha^2du$ equals (10), which is the Casimir–Polder formula. Since $0<L_N\le\bar\alpha\le V_N$ at every $u$, the squares and their integrals are ordered in the same way, and the two bounds are (10) evaluated with $(\tilde\omega_i,g_i)$. For $N=1$ the sum is $\frac34g^2/\tilde\omega^3$, and $g/\tilde\omega^2=\mu_1$ for both approximants, so

$$\tfrac34\mu_1^2\sqrt{\mu_1/\mu_2}\;\le\;C_6\;\le\;\tfrac34\mu_1^2\sqrt{\mu_0/\mu_1}.$$

The right side, $\frac34\mu_0^{1/2}\mu_1^{3/2}$, is the Slater–Kirkwood form.

## (i) Hydrogen fluoride

**Problem.** Take hydrogen fluoride along $z$ with the chosen bond length 1.733 bohr, roughly the real one, the local density approximation (Slater exchange with VWN correlation) and the aug-cc-pVDZ basis. Check the assumptions, evaluate the low-order bounds by hand from the moments, and compare with direct solutions.

**Solution.** The basis has 32 functions. The 10 electrons fill 5 orbitals and leave 27 empty, which makes 135 pairs $ia$. The exchange-correlation integrals used 16976 grid points. The highest occupied and lowest empty levels were computed as $-0.36017$ and $-0.03444$ Ha, so the smallest element of $D$ is $0.32573$ Ha. The lowest eigenvalue of $W$ is $0.33234$ Ha. Both are positive, as (c) requires. The lowest singlet excitation energy is $\omega_1=0.32940$ Ha, or 8.963 eV. Triplet excitations do not appear in these equations, in which both spins respond alike.

The recursion (5) was run with five coupled solves per direction by conjugate gradients, preconditioned with $D$ and using only the action of $W$ through the induced potential. Each solve took 10 iterations. The moments from $4d^TDd$, $4d\cdot p_0$ and (6), in atomic units, with $yy=xx$ by symmetry, are:

| $k$ | $\mu_k$, $xx$ | $\mu_k$, $zz$ | mean |
|---|---|---|---|
| 0 | 8.056143 | 8.095052 | 8.069113 |
| 1 | 4.700415 | 6.670687 | 5.357172 |
| 2 | 14.3704 | 15.04111 | 14.59397 |
| 3 | 100.5451 | 47.27813 | 82.78942 |
| 4 | 861.4185 | 172.1541 | 631.6637 |
| 5 | 7770.545 | 682.6266 | 5407.905 |
| 6 | 71135.87 | 2845.686 | 48372.47 |
| 7 | 654150.1 | 12198.24 | 440166.1 |
| 8 | 6024142 | 53073.76 | 4033786 |
| 9 | $5.550447\times10^7$ | 232728.7 | $3.708056\times10^7$ |
| 10 | $5.114922\times10^8$ | 1024658 | $3.413363\times10^8$ |

For example, the mean static polarizability is $(2\times4.700415+6.670687)/3=5.357172$. The moments were checked in three ways, the first of which tests $\mu_1$ only. The derivative of the self-consistent dipole in static fields, by finite differences with step 0.003 a.u., gave $\alpha_{zz}=6.67069$, against 6.670687 in the table. Taylor coefficients extracted by a contour integral of the solutions of (2) at complex frequency, with $A$ and $B$ built explicitly from integrals, agreed with $\mu_1$ to $\mu_{10}$. Sums over the poles from a full diagonalization of the same matrices agreed with all eleven moments.

The zeroth moment is 8.07 and not 10. The sum rule is far from satisfied in this basis. The shortfall, $10-8.07=1.93$, comes from the incompleteness of the basis, as explained in (c). The bounds use 8.069113. Because $10>8.069113$, using $N_e$ would here still give a valid upper bound by (g), with a tail that is too high.

The ratio $\mu_{k+1}/\mu_k$ is an average of the $t_n$ with masses $f_nt_n^k$, which concentrate on the largest bright $t_n$ as $k$ grows. For $xx$, $\mu_{10}/\mu_9=9.2153$ and $9.2153^{-1/2}=0.3294$ Ha, so the lowest singlet excitation is bright for fields across the bond. For $zz$ the ratio is $4.4028$, corresponding to 0.477 Ha. The high moments of the mean are dominated by a weak low line and carry little information on the strong lines at higher energy.

At $u=0.5$ Ha, $z=0.25$ and $z/\omega_1^2=0.25/0.32940^2=2.30>1$, outside the radius of convergence. The partial sums of the Cauchy series begin with $5.357$, then $5.357-0.25\times14.594=1.709$, and continue $6.883$, $-2.987$, $18.138$, $-29.101$, $78.362$, $-167.841$. The direct solution of (2) at $\omega=0.5i$ gives $\bar\alpha=3.631405$.

The $N=1$ bounds need $\mu_1/\mu_0=0.66391$, $\mu_2/\mu_1=2.72419$ and $\mu_3/\mu_2=5.67285$ Ha$^{-2}$. At $z=0.25$,

$$L_1=\frac{5.357172}{1+0.25\times2.72419}=\frac{5.357172}{1.68105}=3.1868,\qquad V_1=\frac{5.357172}{1+0.25\times0.66391}=\frac{5.357172}{1.16598}=4.5946,$$

$$U_1=5.357172-\frac{0.25\times14.59397}{1+0.25\times5.67285}=5.357172-\frac{3.64849}{2.41821}=3.8484 .$$

The limit of $U_1$ at large $u$ is $5.357172-14.59397/5.67285=2.7846$.

$L_2$ can also be done by hand. Here $\sigma_k=\mu_{k+1}$, and $\pi=t^2+b_1t+b_0$ must be orthogonal to $1$ and $t$: $b_0\sigma_0+b_1\sigma_1=-\sigma_2$ and $b_0\sigma_1+b_1\sigma_2=-\sigma_3$. The determinant is $\sigma_0\sigma_2-\sigma_1^2=443.517-212.984=230.533$. Then $b_1=(\sigma_1\sigma_2-\sigma_0\sigma_3)/230.533=(1208.226-3383.931)/230.533=-9.4377$ and $b_0=(\sigma_1\sigma_3-\sigma_2^2)/230.533=(9218.481-6854.088)/230.533=10.2562$. The zeros are $4.71885\pm\sqrt{22.2676-10.2562}=4.71885\pm3.46575$, so $\tau=8.1846$ and $1.2531$, and the poles $\tau^{-1/2}$ are 0.3495 and 0.8933 Ha. The weights satisfy $w_1+w_2=\sigma_0$ and $w_1\tau_1+w_2\tau_2=\sigma_1$. For the larger node $w_1=(14.59397-1.2531\times5.357172)/(8.1846-1.2531)=1.1370$, and $w_2=5.3572-1.1370=4.2202$. The strengths $g=w/\tau$ are 0.1389 and 3.3678. At $u=1$ Ha,

$$L_2=\frac{3.3678}{0.8933^2+1}+\frac{0.1389}{0.3495^2+1}=1.8731+0.1238=1.9969 .$$

For higher $N$ the Hankel eigenproblem was solved numerically in extended-precision arithmetic. The Hankel matrices become badly conditioned as $N$ grows, because the vectors $p_k$ grow in length and also turn toward the lowest bright excitation, becoming nearly parallel. Errors left in the linear solves can also break the bounds. The effective poles in Ha, with strengths in parentheses, are:

- $L_1$: 0.6059 (1.9665)
- $L_2$: 0.8933 (3.3678), 0.3495 (0.1389)
- $L_3$: 1.3116 (4.5074), 0.5631 (0.6337), 0.3303 (0.0806)
- $L_4$: 1.6192 (5.1247), 0.6812 (0.9214), 0.4838 (0.1652), 0.3294 (0.0772)
- $V_1$: 1.2273 (8.0691)
- $V_2$: 1.5484 (7.7251), 0.4014 (0.3440)
- $V_3$: 1.9193 (6.9421), 0.6230 (1.0389), 0.3328 (0.0881)
- $V_4$: 2.1359 (6.3558), 0.7976 (1.3347), 0.5115 (0.3008), 0.3296 (0.0778)

The lowest pole falls toward $\omega_1=0.32940$ Ha from above and reaches it to four figures in $L_4$. The higher poles are not excitation energies. Together they represent the rest of the spectrum, in $L_N$ with less than its full strength. The strengths of $V_4$ add to $6.3558+1.3347+0.3008+0.0778=8.0691=\mu_0$, and those of $L_4$ to $5.1247+0.9214+0.1652+0.0772=6.2885$, below $\mu_0$ as (g) requires.

The bounds on $\bar\alpha(iu)$ in atomic units are listed next. The direct values are 3.631405 at $u=0.5$ Ha, 2.251201 at $u=1$ Ha and 1.061861 at $u=2$ Ha.

| $u$ | $N$ | $L_N$ | $V_N$ | $U_N$ |
|---|---|---|---|---|
| 0.5 | 1 | 3.186805 | 4.594575 | 3.848416 |
| 0.5 | 2 | 3.586740 | 3.754647 | 3.643290 |
| 0.5 | 3 | 3.629547 | 3.637200 | 3.632086 |
| 0.5 | 4 | 3.631371 | 3.631761 | 3.631416 |
| 1 | 1 | 1.438479 | 3.219627 | 3.170105 |
| 1 | 2 | 1.996850 | 2.570033 | 2.431392 |
| 1 | 3 | 2.210750 | 2.309977 | 2.292592 |
| 1 | 4 | 2.247757 | 2.267043 | 2.254267 |
| 2 | 1 | 0.450305 | 1.465453 | 2.893161 |
| 2 | 2 | 0.735612 | 1.290190 | 1.728330 |
| 2 | 3 | 0.954369 | 1.161684 | 1.351865 |
| 2 | 4 | 1.038104 | 1.119733 | 1.113537 |

At $u=0.5$ Ha the moments $\mu_1,\dots,\mu_8$, whose power series gave $-167.841$, give $L_4=3.631371$, and four solves per direction, used through the averaged moments, confine the answer to an interval of width $3.631761-3.631371=0.000390$. At $u=2$ Ha the width is $1.119733-1.038104=0.081629$. The slower convergence follows from (8): the prefactor $z^{2N}/\prod_i(1+z\tau_i)^2$ grows with $z$, and the value of $\alpha$ at large $u$ is set by high-lying lines with small $t_n$, which negative moments hardly weigh.

At equal $N$ neither upper bound is always the better one. $U_N<V_N$ at $u=0.5$ and 1 Ha, while at $u=2$ Ha $V_N<U_N$ for $N\le3$ and the order reverses at $N=4$. This agrees with (g), which orders only $V_{N+1}$ and $U_N$. At equal cost the table bears it out, for instance $V_2=3.754647<U_1=3.848416$ at $u=0.5$ Ha and $V_4=2.267043<U_3=2.292592$ at $u=1$ Ha. The large-$u$ limits of $U_1$ to $U_4$ are 2.7846, 1.3985, 0.8321 and 0.2705, all positive, so beyond some $u$ each $U_N$ lies above the decaying $V_N$. The bounds, the ordering, the error formula (8) for $L_N$, the equality of the quadrature forms with Padé approximants obtained from the defining linear equations, and the validity of $V_N$ with an enlarged $\mu_0$ were all checked numerically on a logarithmic grid of $u$ against direct solutions of (2).

For the dispersion coefficient at $N=1$, $\frac34\mu_1^2=0.75\times5.357172^2=21.5245$. The lower bound is $21.5245/\sqrt{2.72419}=21.5245\times0.60587=13.041$ and the upper bound is $21.5245/\sqrt{0.66391}=21.5245\times1.22728=26.417$. Evaluating (10) with the effective poles gives, in atomic units:

| $N$ | lower | upper |
|---|---|---|
| 1 | 13.0411 | 26.4166 |
| 2 | 15.8880 | 20.0079 |
| 3 | 17.2176 | 18.3985 |
| 4 | 17.6505 | 18.1078 |

Numerical quadrature of $\frac3\pi\int\bar\alpha^2du$ with all poles from the full diagonalization gives 17.8055, inside every bracket. The bracket at $N=4$ has width $18.1078-17.6505=0.4573$, about 2.6 percent of the value. It is much wider in relative terms than the bracket on $\bar\alpha$ at $u=0.5$ Ha, because the integral draws on the region $u\gtrsim1$ Ha where four poles leave the polarizability less well fixed.

## Table of computed values

```
input: R = 1.733 bohr, LDA (Slater+VWN), aug-cc-pVDZ, electrons = 10
AOs = 32, occ = 5, virt = 27, pairs = 135, grid points = 16976
HOMO = -0.36017 Ha, LUMO = -0.03444 Ha, min D = 0.32573 Ha
lowest eigenvalue of W = 0.33234 Ha; omega_1 = 0.32940 Ha = 8.963 eV
CG iterations per solve: [10, 10, 10, 10, 10]
moments S(-2k) in a.u.:  xx   zz   mean
S(0) 8.056143 8.095052 8.069113
S(-2) 4.700415 6.670687 5.357172
S(-4) 14.3704 15.04111 14.59397
S(-6) 100.5451 47.27813 82.78942
S(-8) 861.4185 172.1541 631.6637
S(-10) 7770.545 682.6266 5407.905
S(-12) 71135.87 2845.686 48372.47
S(-14) 654150.1 12198.24 440166.1
S(-16) 6024142 53073.76 4033786
S(-18) 5.550447e+07 232728.7 3.708056e+07
S(-20) 5.114922e+08 1024658 3.413363e+08
finite-field alpha_zz = 6.67069 a.u. (step 0.003 a.u.)
N=1 ratios (Ha^-2): mu1/mu0 0.66391 mu2/mu1 2.72419 mu3/mu2 5.67285
Taylor partial sums, u=0.5 Ha (a.u.): 5.357 1.709 6.883 -2.987 18.138 -29.101 78.362 -167.841
L_1 poles w (Ha): 0.6059 | g: 1.9665
L_2 poles w (Ha): 0.8933 0.3495 | g: 3.3678 0.1389
L_3 poles w (Ha): 1.3116 0.5631 0.3303 | g: 4.5074 0.6337 0.0806
L_4 poles w (Ha): 1.6192 0.6812 0.4838 0.3294 | g: 5.1247 0.9214 0.1652 0.0772
V_1 poles w (Ha): 1.2273 | g: 8.0691
V_2 poles w (Ha): 1.5484 0.4014 | g: 7.7251 0.3440
V_3 poles w (Ha): 1.9193 0.6230 0.3328 | g: 6.9421 1.0389 0.0881
V_4 poles w (Ha): 2.1359 0.7976 0.5115 0.3296 | g: 6.3558 1.3347 0.3008 0.0778
u = 0.5 Ha: direct mean alpha(iu) = 3.631405 a.u.
  N=1: L = 3.186805  V = 4.594575  U = 3.848416 a.u.
  N=2: L = 3.586740  V = 3.754647  U = 3.643290 a.u.
  N=3: L = 3.629547  V = 3.637200  U = 3.632086 a.u.
  N=4: L = 3.631371  V = 3.631761  U = 3.631416 a.u.
u = 1.0 Ha: direct mean alpha(iu) = 2.251201 a.u.
  N=1: L = 1.438479  V = 3.219627  U = 3.170105 a.u.
  N=2: L = 1.996850  V = 2.570033  U = 2.431392 a.u.
  N=3: L = 2.210750  V = 2.309977  U = 2.292592 a.u.
  N=4: L = 2.247757  V = 2.267043  U = 2.254267 a.u.
u = 2.0 Ha: direct mean alpha(iu) = 1.061861 a.u.
  N=1: L = 0.450305  V = 1.465453  U = 2.893161 a.u.
  N=2: L = 0.735612  V = 1.290190  U = 1.728330 a.u.
  N=3: L = 0.954369  V = 1.161684  U = 1.351865 a.u.
  N=4: L = 1.038104  V = 1.119733  U = 1.113537 a.u.
U_N at u -> infinity, N=1..4 (a.u.): 2.7846 1.3985 0.8321 0.2705
isotropic C6 by quadrature = 17.8055 a.u.
  N=1: 13.0411 < C6 < 26.4166 a.u.
  N=2: 15.8880 < C6 < 20.0079 a.u.
  N=3: 17.2176 < C6 < 18.3985 a.u.
  N=4: 17.6505 < C6 < 18.1078 a.u.
```
